# Cubic growth of a thin p-type oxide by vacancy drift: verification in Python

```python
"""
Cubic growth of a thin p-type oxide by inward drift of cation vacancies.

Result under test (atomic units):
    X^3 = X0^3 + 3 B t
    B = Omega K D kappa V^2 / (4 pi T (1 - exp(-u))),   u = z V / T
X: thickness, V: potential of metal above oxide surface, T: thermal energy,
z: charge number of adsorbed ion and of vacancy, N: adsorbed ions per area,
K: vacancy density under the surface divided by N, D: vacancy diffusion
coefficient, Omega: oxide volume per cation, kappa: dielectric constant.
Internal units of the program: eV, angstrom, second.
The parameters are illustrative. The hop barrier and K are assumed, not values
established for a particular oxide, and the growth time depends exponentially
on the barrier.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import gammaln

# Physical constants
e_charge = const.e
coulomb = e_charge / (4 * np.pi * const.epsilon_0) * 1e10      # eV angstrom
bohr = const.physical_constants["Bohr radius"][0] * 1e10       # angstrom
hartree = const.physical_constants["Hartree energy in eV"][0]
time_au = const.physical_constants["atomic unit of time"][0]

# Model parameters
temperature = 600.0          # K
thermal = const.k * temperature / e_charge
z = 2
V = 0.5                      # eV per unit charge
kappa = 12.0
hop = 3.0                    # angstrom
attempt = 1e13               # 1/s
barrier = 0.9                # eV
omega = 18.0                 # angstrom^3
K = 1e-4                     # 1/angstrom
surface_step = 2.0           # angstrom, cation step in surface reaction
site_density = 0.1           # adsorption sites per angstrom^2
hole_gap = 0.75              # eV, Fermi level above valence edge at surface
hole_mobility = 0.01         # cm^2/(V s)
X_start, X_end = 300.0, 600.0

hop_rate = attempt * np.exp(-barrier / thermal)
D = hop**2 * hop_rate
u = z * V / thermal


def ion_density(thickness, potential=V):
    """Adsorbed ions per area from the capacitor relation."""
    return kappa * potential / (4 * np.pi * coulomb * z * thickness)


def hopping_flux(cells, potential, n_surface, n_metal=0.0):
    """Steady flux from the discrete hopping equation, no continuum limit."""
    s = z * potential / (2 * thermal * cells)
    inward, outward = hop_rate * np.exp(s), hop_rate * np.exp(-s)
    size = cells - 1
    band = np.zeros((3, size))
    band[0, 1:] = outward
    band[1] = -(inward + outward)
    band[2, :-1] = inward
    rhs = np.zeros(size)
    rhs[0] -= inward * n_surface
    rhs[-1] -= outward * n_metal
    density = solve_banded((1, 1), band, rhs)
    return hop * (inward * n_surface - outward * density[0])


# Capacitor relation against direct summation of Coulomb potentials of two discs
N_start = ion_density(X_start)


def ring_term(log_r):
    r = X_start * np.exp(log_r)
    return 2 * np.pi * r**2 * (1 / r - 1 / np.hypot(r, X_start))


ring_sum = quad(ring_term, -18, np.log(1e4), epsabs=1e-7, limit=300)[0]
V_coulomb = 2 * coulomb * z * N_start / kappa * ring_sum
assert abs(V_coulomb / V - 1) < 2e-4      # finite disc radius: 5e-5

# Potential from minimization of the free energy per area, for ideal ions:
# correlations between the ions are left out and could reverse the small rise of V
energy_gain = z * V + thermal * np.log(N_start / site_density)


def equilibrium_potential(thickness):
    def free_energy(log_n):
        n = np.exp(log_n)
        ideal = thermal * n * (np.log(n / site_density) - 1)
        field = 2 * np.pi * coulomb * z**2 * n**2 * thickness / kappa
        return (ideal - n * energy_gain + field) / N_start
    centre = np.log(ion_density(thickness))
    best = minimize_scalar(free_energy, bounds=(centre - 3, centre + 3),
                           method="bounded", options={"xatol": 1e-10})
    return 4 * np.pi * coulomb * z * np.exp(best.x) * thickness / kappa


step = 0.05
V_slope = np.log(equilibrium_potential(X_start * np.exp(step))
                 / equilibrium_potential(X_start * np.exp(-step))) / (2 * step)
assert abs(V_slope * (1 + u) - 1) < 5e-3


# Mass action from exact sums over distributions of ions and vacancies
def reaction_power(vacancies_per_ion, reaction_energy):
    sites = 1e7

    def log_choose(k):
        return gammaln(sites + 1) - gammaln(k + 1) - gammaln(sites - k + 1)

    ions, vacancies = [], []
    for total in (2000, 8000):
        reacted = np.arange(total + 1)
        made = vacancies_per_ion * reacted
        log_weight = (log_choose(total - reacted) + log_choose(made)
                      - reaction_energy * reacted)
        weight = np.exp(log_weight - log_weight.max())
        weight /= weight.sum()
        ions.append(weight @ (total - reacted))
        vacancies.append(weight @ made)
    return np.log(vacancies[1] / vacancies[0]) / np.log(ions[1] / ions[0])


power_one = reaction_power(1, 3.0)
power_two = reaction_power(2, 13.0)
assert abs(power_one - 1) < 0.01
assert abs(power_two - 0.5) < 0.01

# Continuum flux against hopping, where diffusion matters and where it does not
cells_start = round(X_start / hop)
weak_V = 0.05
weak_u = z * weak_V / thermal
weak_formula = D * weak_u / X_start / (1 - np.exp(-weak_u))
assert abs(hopping_flux(cells_start, weak_V, 1.0) / weak_formula - 1) < 1e-3
flux_sink = hopping_flux(cells_start, V, 1.0)
flux_filled = hopping_flux(cells_start, V, 1.0, 1.0)
assert abs(flux_filled / flux_sink - 1) < 1e-6

# Growth constant in atomic units, then converted
V_au, T_au = V / hartree, thermal / hartree
B_au = ((omega / bohr**3) * (K * bohr) * (D * time_au / bohr**2)
        * kappa * V_au**2 / (4 * np.pi * T_au * (1 - np.exp(-u))))
B = B_au * bohr**3 / time_au
time_formula = (X_end**3 - X_start**3) / (3 * B)

# Growth followed plane by plane with the hopping flux
cells = np.arange(cells_start, round(X_end / hop) + 1)
X = cells * hop
rate_hop = np.array([omega * hopping_flux(m, V, K * ion_density(m * hop))
                     for m in cells])
time_hop = simpson(1 / rate_hop, x=X)
# Nonlinear hopping changes the rate by at most about 0.2 percent here
assert abs(time_hop / time_formula - 1) < 3e-3


def log_slope(rate):
    return np.log(rate[-1] / rate[0]) / np.log(X[-1] / X[0])


exponent_one = 1 - log_slope(rate_hop)
rate_pair = np.array([hopping_flux(m, V, np.sqrt(ion_density(m * hop)))
                      for m in cells])
exponent_two = 1 - log_slope(rate_pair)
assert abs(exponent_one - 3) < 0.01
assert abs(exponent_two - 2.5) < 0.01


# Vacancy space charge: Poisson and drift-diffusion solved together
def space_charge_factor(drive, loading):
    """Rate relative to the uniform-field rate; loading is K times X."""
    norm = 1 - np.exp(-drive)

    def equations(depth, y, p):
        return np.vstack((loading * p[0] * y[1], y[0] * y[1] - p[1], y[0]))

    def boundaries(left, right, p):
        return np.array([left[0] - p[0], left[1] - 1, right[1],
                         left[2], right[2] - drive])

    depth = np.linspace(0, 1, 401)
    guess = np.vstack((np.full_like(depth, drive),
                       (1 - np.exp(drive * (depth - 1))) / norm,
                       drive * depth))
    sol = solve_bvp(equations, boundaries, depth, guess,
                    p=[drive, drive / norm], tol=1e-6, max_nodes=20000)
    assert sol.success
    return sol.p[0] * sol.p[1] * norm / drive**2


small_loading = 0.01
loss = 1 - space_charge_factor(100.0, small_loading)
# First-order law; remaining terms are of order 1/u and K X
assert abs(loss / small_loading - 1) < 0.04
charge_start = space_charge_factor(u, K * X_start)
charge_end = space_charge_factor(u, K * X_end)

# Growth with four corrections multiplied together: change of V, surface step,
# nonlinear hopping and vacancy charge. Hole charge and the image force on the
# vacancies are left out; both lower the growth exponent.
V_X = np.array([equilibrium_potential(x) for x in X])
s_X = z * hop * V_X / (2 * thermal * X)
step_factor = np.exp(z * V_X * surface_step / (thermal * X))
hop_factor = np.sinh(s_X) / s_X
charge_factor = np.interp(X, [X_start, X_end], [charge_start, charge_end])
rate_corrected = (B / X**2 * (V_X / V)**2
                  * step_factor * hop_factor * charge_factor)
time_corrected = simpson(1 / rate_corrected, x=X)

# Holes, tunnelling and transit
n_start = K * N_start
growth_start = B / X_start**2
hole_surface = np.exp(-hole_gap / thermal) / omega
hole_metal = hole_surface * np.exp(-V / thermal)


def hole_ratio(thickness):
    sheet = (hole_surface * thickness * thermal / V
             * (1 - np.exp(-V / thermal)))
    return sheet / (z * ion_density(thickness))


field_V_cm = V / X_start * 1e8
hole_current = (e_charge * hole_mobility * hole_metal * 1e24 * field_V_cm)
ion_current = z * e_charge * growth_start / omega * 1e16
assert hole_current > 10 * ion_current
mean_barrier = (hole_gap + V / 2) / hartree
log_tunnel = -2 * np.sqrt(2 * mean_barrier) * X_start / bohr / np.log(10)
transit = X_start**2 / (u * D)
ten_hours = 10 * 3600.0
X_ten = (X_start**3 + 3 * B * ten_hours)**(1 / 3)

print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {thermal:.5f} eV")
print(f"charge number z: {z}")
print(f"potential V: {V:.2f} V")
print(f"dielectric constant: {kappa:.0f}")
print(f"hop length: {hop:.1f} angstrom")
print(f"attempt rate: {attempt:.1e} 1/s")
print(f"hop barrier: {barrier:.2f} eV")
print(f"oxide volume per cation: {omega:.1f} angstrom^3")
print(f"vacancy coefficient K: {K:.1e} 1/angstrom")
print(f"surface step length: {surface_step:.1f} angstrom")
print(f"adsorption site density: {site_density:.2f} 1/angstrom^2")
print(f"hole gap at surface: {hole_gap:.2f} eV")
print(f"hole mobility: {hole_mobility:.3f} cm2/Vs")
print(f"start thickness: {X_start:.0f} angstrom")
print(f"end thickness: {X_end:.0f} angstrom")
print(f"u = zV/T: {u:.3f}")
print(f"vacancy diffusion coefficient: {D * 1e-16:.3e} cm2/s")
print(f"field at start: {field_V_cm * 1e-6:.4f} MV/cm")
print(f"surface charge at start: {z * N_start * e_charge * 1e22:.4f} uC/cm2")
print(f"adsorbed ions at start: {N_start * 1e16:.3e} 1/cm2")
print(f"vacancy density at start: {n_start * 1e24:.3e} 1/cm3")
print(f"growth constant B: {B:.1f} angstrom^3/s")
print(f"growth rate at start: {growth_start:.5f} angstrom/s")
print(f"growth rate at end: {B / X_end**2:.5f} angstrom/s")
print(f"growth time, formula: {time_formula:.4e} s = {time_formula/3600:.2f} h")
print(f"growth time, hopping: {time_hop:.4e} s")
print(f"thickness after 10 h: {X_ten:.1f} angstrom = {X_ten / 10:.2f} nm")
print(f"mass-action power, one vacancy per ion: {power_one:.4f}")
print(f"mass-action power, two vacancies per ion: {power_two:.4f}")
print(f"growth exponent, one vacancy per ion: {exponent_one:.4f}")
print(f"growth exponent, two vacancies per ion: {exponent_two:.4f}")
print(f"d ln V / d ln X at start, ideal ions: {V_slope:.4f}")
print(f"equilibrium V at end, ideal ions: {V_X[-1]:.4f} V")
print(f"surface-step rate factor, start: {step_factor[0]:.4f}")
print(f"surface-step rate factor, end: {step_factor[-1]:.4f}")
print(f"nonlinear-hop rate factor, start: {hop_factor[0]:.5f}")
print(f"vacancy-charge rate factor, start: {charge_start:.4f}")
print(f"vacancy-charge rate factor, end: {charge_end:.4f}")
print(f"hole charge / surface charge, start: {hole_ratio(X_start):.4f}")
print(f"hole charge / surface charge, end: {hole_ratio(X_end):.4f}")
print(f"growth time, four corrections (no hole charge or image force): {time_corrected / 3600:.2f} h")
print(f"growth time ratio, four corrections / simple: {time_corrected / time_formula:.4f}")
print(f"growth exponent, four corrections (no hole charge or image force): {1 - log_slope(rate_corrected):.4f}")
print(f"available hole current at start: {hole_current:.2e} A/cm2")
print(f"required current at start: {ion_current:.2e} A/cm2")
print(f"log10 tunnelling factor at start: {log_tunnel:.0f}")
print(f"vacancy transit time at start: {transit:.2e} s")
print(f"Omega times vacancy density at start: {omega * n_start:.2e}")
print("every check passed")
```

Printed output:

```
temperature: 600 K
thermal energy: 0.05170 eV
charge number z: 2
potential V: 0.50 V
dielectric constant: 12
hop length: 3.0 angstrom
attempt rate: 1.0e+13 1/s
hop barrier: 0.90 eV
oxide volume per cation: 18.0 angstrom^3
vacancy coefficient K: 1.0e-04 1/angstrom
surface step length: 2.0 angstrom
adsorption site density: 0.10 1/angstrom^2
hole gap at surface: 0.75 eV
hole mobility: 0.010 cm2/Vs
start thickness: 300 angstrom
end thickness: 600 angstrom
u = zV/T: 19.341
vacancy diffusion coefficient: 2.481e-10 cm2/s
field at start: 0.1667 MV/cm
surface charge at start: 0.1771 uC/cm2
adsorbed ions at start: 5.526e+11 1/cm2
vacancy density at start: 5.526e+15 1/cm3
growth constant B: 1431.8 angstrom^3/s
growth rate at start: 0.01591 angstrom/s
growth rate at end: 0.00398 angstrom/s
growth time, formula: 4.4000e+04 s = 12.22 h
growth time, hopping: 4.3971e+04 s
thickness after 10 h: 566.3 angstrom = 56.63 nm
mass-action power, one vacancy per ion: 1.0004
mass-action power, two vacancies per ion: 0.5002
growth exponent, one vacancy per ion: 3.0017
growth exponent, two vacancies per ion: 2.5017
d ln V / d ln X at start, ideal ions: 0.0492
equilibrium V at end, ideal ions: 0.5171 V
surface-step rate factor, start: 1.1376
surface-step rate factor, end: 1.0689
nonlinear-hop rate factor, start: 1.00156
vacancy-charge rate factor, start: 0.9726
vacancy-charge rate factor, end: 0.9469
hole charge / surface charge, start: 0.0078
hole charge / surface charge, end: 0.0313
growth time, four corrections (no hole charge or image force): 11.22 h
growth time ratio, four corrections / simple: 0.9177
growth exponent, four corrections (no hole charge or image force): 3.0334
available hole current at start: 4.70e-04 A/cm2
required current at start: 2.83e-06 A/cm2
log10 tunnelling factor at start: -133
vacancy transit time at start: 1.88e-03 s
Omega times vacancy density at start: 9.95e-08
every check passed
```
